# Why fast hydrogen diffusion does not guarantee high permeation: a program that tests the result

```python
"""
Result under test: the steady hydrogen flux through a metal wall is
    J = D K (sqrt(p1) - sqrt(p2)) / L,
so a high diffusivity D does not guarantee a high flux: the solubility
constant K (c = K sqrt(p)) may be small.

Symbols: c = H atoms per volume, x = H per metal atom, L = thickness,
p = H2 pressure, kT = thermal energy, heat and entropy of solution are
per H atom relative to half an H2 molecule at 760 Torr.
Hopping model: wells and saddles are energies in units of kT, the attempt
rate is 1, and the left gas has activity 1, the right side is vacuum.
Material parameters are rough typical values for bcc iron and palladium.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaln

K_B = const.k / const.e                      # eV/K


# ---------- Square-root law from an explicit count of states ----------
def closed_vessel(molecules, sites=1.0e7, gas_weight=5.0e9):
    """Mean site filling and mean number of gas molecules in a closed box."""
    k = np.arange(molecules + 1.0)           # molecules that have dissolved
    log_w = (gammaln(sites + 1) - gammaln(2 * k + 1)
             - gammaln(sites - 2 * k + 1)
             + (molecules - k) * np.log(gas_weight)
             - gammaln(molecules - k + 1))
    w = np.exp(log_w - log_w.max())
    mean_k = np.sum(k * w) / np.sum(w)
    return 2 * mean_k / sites, molecules - mean_k


fill_a, gas_a = closed_vessel(8000)
fill_b, gas_b = closed_vessel(128000)
for fill, gas in ((fill_a, gas_a), (fill_b, gas_b)):
    assert abs(fill / (1 - fill) / np.sqrt(gas / 5.0e9) - 1) < 1e-3
exponent = np.log(fill_b / fill_a) / np.log(gas_b / gas_a)
assert abs(exponent - 0.5) < 3e-3            # small site blocking remains


# ---------- Time evolution of hopping through a stack of planes ----------
def permeation_run(wells, saddles, trap_ratio=0.0, release=0.05, t=1.0e6):
    """Return steady flux, time lag and mobile content of the wall."""
    n = len(wells)
    size = 2 * n + 2                         # mobile, trapped, source, output
    source, output = 2 * n, 2 * n + 1
    g = np.zeros((size, size))
    for i in range(n):
        left = np.exp(wells[i] - saddles[i])
        right = np.exp(wells[i] - saddles[i + 1])
        g[i, i] -= left + right
        if i > 0:
            g[i - 1, i] += left
        g[i + 1 if i < n - 1 else output, i] += right
        g[i, i] -= release * trap_ratio      # capture by a side trap
        g[n + i, i] += release * trap_ratio
        g[n + i, n + i] -= release
        g[i, n + i] += release
    g[0, source] = np.exp(-saddles[0])
    start = np.zeros(size)
    start[source] = 1.0
    step = expm(g * t)
    first = step @ start
    second = step @ first
    flux = (second[output] - first[output]) / t
    return flux, t - first[output] / flux, second[:n].sum()


planes = 40
bonds = planes + 1
flat_wells, flat_saddles = np.zeros(planes), np.full(bonds, 3.0)
flux0, lag0, content0 = permeation_run(flat_wells, flat_saddles)
hop = np.exp(-3.0)                           # plane spacing is 1, so D = hop
assert abs(flux0 / (hop * 1.0 / bonds) - 1) < 1e-6
assert abs(lag0 / (bonds**2 / (6 * hop)) - 1) < 1e-3   # finite plane number

# Deeper wells: slower diffusion, more hydrogen, the same flux.
flux_deep, lag_deep, content_deep = permeation_run(flat_wells - 1, flat_saddles)
assert abs(flux_deep / flux0 - 1) < 1e-6
assert abs(lag_deep / lag0 / np.e - 1) < 1e-4
assert abs(content_deep / content0 / np.e - 1) < 1e-6
# Higher saddles do lower the flux.
flux_high, _, _ = permeation_run(flat_wells, flat_saddles + 1)
assert abs(flux_high / flux0 * np.e - 1) < 1e-6
# Irregular wells and saddles: only the saddles enter the flux.
rng = np.random.default_rng(4)
rough_saddles = rng.uniform(2, 4, bonds)
for _ in range(2):
    rough_wells = rng.uniform(-1.5, 1.5, planes)
    flux_rough, _, _ = permeation_run(rough_wells, rough_saddles)
    assert abs(flux_rough * np.exp(rough_saddles).sum() - 1) < 1e-6
# Reversible traps delay the hydrogen but leave the steady flux alone.
flux_trap, lag_trap, _ = permeation_run(flat_wells, flat_saddles, 2.0)
assert abs(flux_trap / flux0 - 1) < 1e-6
assert abs(lag_trap / lag0 - 3.0) < 1e-3


# ---------- Worked example: iron and palladium foils ----------
metals = {
    "Fe": dict(a=2.87, per_cell=2, D0=7e-4, Em=0.06, heat=0.29, entropy=-6.0),
    "Pd": dict(a=3.89, per_cell=4, D0=3e-3, Em=0.23, heat=-0.10, entropy=-6.5),
}
temperature, pressure, thickness = 600.0, 760.0, 0.01     # K, Torr, cm
p_ref = const.atm / const.torr                            # Torr


def foil(metal, temp):
    m = metals[metal]
    kt = K_B * temp
    density = m["per_cell"] / (m["a"] * 1e-8) ** 3        # atoms/cm3
    D = m["D0"] * np.exp(-m["Em"] / kt)
    x = np.sqrt(pressure / p_ref) * np.exp(m["entropy"] - m["heat"] / kt)
    K = density * x / np.sqrt(pressure)
    perm = D * K
    return dict(N=density, D=D, x=x, K=K, perm=perm,
                J=perm * np.sqrt(pressure) / thickness,
                lag=thickness**2 / (6 * D))


fe, pd = foil("Fe", temperature), foil("Pd", temperature)
kT = K_B * temperature
assert fe["D"] > pd["D"] and fe["lag"] < pd["lag"] and fe["J"] < pd["J"]
flux_ratio = pd["J"] / fe["J"]
reversal_energy = kT * np.log(flux_ratio)

# ---------- Neglected effect: slow surfaces ----------
mass = 2 * (const.m_p + const.m_e)                        # H2, kg
kT_joule = const.k * temperature
p_pascal = pressure * const.torr
impinge = p_pascal / np.sqrt(2 * np.pi * mass * kT_joule) * 1e-4  # /cm2/s
thermal_speed = np.sqrt(kT_joule / mass)
speed_mean = thermal_speed * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(p_pascal / kT_joule * speed_mean * 1e-4 / impinge - 1) < 1e-8


def surface_factor(W):
    """Flux divided by the bulk-limited flux."""
    return brentq(lambda j: np.sqrt(1 - j / W) - np.sqrt(j / W) - j,
                  0.0, min(W, 1.0), xtol=1e-15)


W_half = brentq(lambda W: surface_factor(W) - 0.5, 0.6, 50)
assert abs(W_half - 8 / (np.sqrt(7) - 1) ** 2) < 1e-8
assert abs(surface_factor(1e-4) / 0.5e-4 - 1) < 1e-3      # J tends to s Z
sticking = 0.01
surface = {name: surface_factor(2 * sticking * impinge / f["J"])
           for name, f in (("Fe", fe), ("Pd", pd))}
s_half = {name: W_half * f["J"] / (2 * impinge)
          for name, f in (("Fe", fe), ("Pd", pd))}

# ---------- Neglected effect: palladium is not infinitely dilute ----------
critical_temperature = 570.0                              # K, rough
attraction = 4 * K_B * critical_temperature               # eV
grid = np.linspace(0.01, 0.99, 9801)
mu_crit = (K_B * critical_temperature * np.log(grid / (1 - grid))
           - attraction * grid)
slope = np.gradient(mu_crit, grid)[1:-1]
assert abs(slope.min()) < 1e-5 and abs(grid[1:-1][slope.argmin()] - 0.5) < 0.01
g_red = attraction / kT
x_real = brentq(lambda x: np.log(x / (1 - x)) - g_red * x - np.log(pd["x"]),
                1e-6, 0.1)
flux_integral = quad(
    lambda x: x * (1 - x) * (1 / x + 1 / (1 - x) - g_red), 0, x_real)[0]
assert abs(flux_integral
           / (x_real - g_red * (x_real**2 / 2 - x_real**3 / 3)) - 1) < 1e-8

# ---------- Neglected effect: traps in iron ----------
trap_fraction, trap_energy, sites_fe = 1e-4, 0.30, 6      # per atom, eV, sites
trap = {}
for temp in (600.0, 300.0):
    boltz = np.exp(trap_energy / (K_B * temp))
    filling = foil("Fe", temp)["x"] / sites_fe * boltz
    assert filling < 0.01                                 # traps stay dilute
    trap[temp] = (1 + trap_fraction / sites_fe * boltz, filling)

# ---------- Output ----------
print(f"Pressure exponent from state count: {exponent:.4f}")
print(f"Wells 1 kT deeper: lag x{lag_deep/lag0:.4f}, "
      f"content x{content_deep/content0:.4f}, flux x{flux_deep/flux0:.4f}")
print(f"Saddles 1 kT higher: flux x{flux_high/flux0:.4f}")
print(f"Traps, 2 trapped per mobile: lag x{lag_trap/lag0:.4f}, "
      f"flux x{flux_trap/flux0:.4f}")
print(f"Temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"H2 pressure {pressure:.0f} Torr, thickness {thickness} cm")
stp = const.k * 273.15 / const.atm * 1e6 * 60 / 2         # per H atom
for name, f in (("Fe", fe), ("Pd", pd)):
    m = metals[name]
    print(f"{name} lattice constant: {m['a']} angstrom")
    print(f"{name} D0 = {m['D0']:.1e} cm2/s, Em = {m['Em']:.2f} eV")
    print(f"{name} heat {m['heat']:.2f} eV, entropy {m['entropy']:.1f} k")
    print(f"{name} heat + Em: {m['heat'] + m['Em']:.2f} eV")
    print(f"{name} atom density: {f['N']:.3e} /cm3")
    print(f"{name} diffusivity D: {f['D']:.3e} cm2/s")
    print(f"{name} H per metal atom at inlet: {f['x']:.3e}")
    print(f"{name} solubility constant K: {f['K']:.3e} H/(cm3 Torr^0.5)")
    print(f"{name} permeability: {f['perm']:.3e} H/(cm s Torr^0.5)")
    print(f"{name} flux: {f['J']:.3e} H/(cm2 s)")
    print(f"{name} flux as H2: {f['J']*stp:.3e} cm3(STP)/(cm2 min)")
    print(f"{name} time lag: {f['lag']:.4f} s")
print(f"D ratio Fe/Pd: {fe['D']/pd['D']:.2f}")
print(f"K ratio Pd/Fe: {pd['K']/fe['K']:.1f}")
print(f"Flux ratio Pd/Fe: {flux_ratio:.1f}")
for temp in (800.0, 1000.0):
    f1, f2 = foil("Fe", temp), foil("Pd", temp)
    print(f"{temp:.0f} K: D ratio Fe/Pd {f1['D']/f2['D']:.2f}, "
          f"flux ratio Pd/Fe {f2['J']/f1['J']:.1f}")
print(f"Energy error that reverses the ranking: {reversal_energy:.3f} eV")
print(f"H2 impingement: {impinge:.3e} molecules/(cm2 s)")
print(f"W at half flux: {W_half:.4f}")
for name in ("Fe", "Pd"):
    print(f"{name} flux factor at sticking {sticking}: {surface[name]:.4f}")
    print(f"{name} sticking that halves the flux: {s_half[name]:.2e}")
print(f"Pd critical temperature {critical_temperature:.0f} K, "
      f"attraction {attraction:.4f} eV")
print(f"Pd non-dilute: x = {x_real:.4e}, content x{x_real/pd['x']:.4f}, "
      f"flux x{flux_integral/pd['x']:.4f}")
print(f"Fe traps: {trap_fraction:.0e} per atom, depth {trap_energy:.2f} eV, "
      f"{sites_fe} sites per atom")
for temp, (factor, filling) in trap.items():
    print(f"Fe traps at {temp:.0f} K: lag x{factor:.4f}, filling {filling:.1e}")
print("PASS")
```

Running it gives:

```
Pressure exponent from state count: 0.4989
Wells 1 kT deeper: lag x2.7183, content x2.7183, flux x1.0000
Saddles 1 kT higher: flux x0.3679
Traps, 2 trapped per mobile: lag x3.0000, flux x1.0000
Temperature 600 K, kT = 0.05170 eV
H2 pressure 760 Torr, thickness 0.01 cm
Fe lattice constant: 2.87 angstrom
Fe D0 = 7.0e-04 cm2/s, Em = 0.06 eV
Fe heat 0.29 eV, entropy -6.0 k
Fe heat + Em: 0.35 eV
Fe atom density: 8.460e+22 /cm3
Fe diffusivity D: 2.193e-04 cm2/s
Fe H per metal atom at inlet: 9.085e-06
Fe solubility constant K: 2.788e+16 H/(cm3 Torr^0.5)
Fe permeability: 6.116e+12 H/(cm s Torr^0.5)
Fe flux: 1.686e+16 H/(cm2 s)
Fe flux as H2: 1.882e-02 cm3(STP)/(cm2 min)
Fe time lag: 0.0760 s
Pd lattice constant: 3.89 angstrom
Pd D0 = 3.0e-03 cm2/s, Em = 0.23 eV
Pd heat -0.10 eV, entropy -6.5 k
Pd heat + Em: 0.13 eV
Pd atom density: 6.795e+22 /cm3
Pd diffusivity D: 3.509e-05 cm2/s
Pd H per metal atom at inlet: 1.040e-02
Pd solubility constant K: 2.564e+19 H/(cm3 Torr^0.5)
Pd permeability: 8.996e+14 H/(cm s Torr^0.5)
Pd flux: 2.480e+18 H/(cm2 s)
Pd flux as H2: 2.769e+00 cm3(STP)/(cm2 min)
Pd time lag: 0.4749 s
D ratio Fe/Pd: 6.25
K ratio Pd/Fe: 919.5
Flux ratio Pd/Fe: 147.1
800 K: D ratio Fe/Pd 2.75, flux ratio Pd/Fe 50.8
1000 K: D ratio Fe/Pd 1.68, flux ratio Pd/Fe 26.8
Energy error that reverses the ranking: 0.258 eV
H2 impingement: 7.677e+23 molecules/(cm2 s)
W at half flux: 2.9537
Fe flux factor at sticking 0.01: 0.9990
Fe sticking that halves the flux: 3.24e-08
Pd flux factor at sticking 0.01: 0.9873
Pd sticking that halves the flux: 4.77e-06
Pd critical temperature 570 K, attraction 0.1965 eV
Pd non-dilute: x = 1.0717e-02, content x1.0304, flux x1.0096
Fe traps: 1e-04 per atom, depth 0.30 eV, 6 sites per atom
Fe traps at 600 K: lag x1.0055, filling 5.0e-04
Fe traps at 300 K: lag x2.8265, filling 6.1e-04
PASS
```
